**Oxygen chemical potential from molecular partition functions**

The program evaluates $D=\mu_{\rm O}-E_0/2$, where $\mu_{\rm O}$ is the chemical potential per oxygen atom and $E_0$ is the rotationless vibrational ground level of triplet O$_2$, zero-point energy included. The bond length and vibrational quantum come from PBE/def2-TZVP energies. At 1000 K and 1 bar the formula gives $D=-1.100$ eV, or $-1.052$ eV when energies are counted from half the well bottom. The program asserts that explicit sums over box, rotational, vibrational and spin levels reproduce the formula within $10^{-4}$ eV at 1 bar and 1 Torr, and that the derivative of the free energy returns the pressure. It also asserts that the most probable mixture of atoms and molecules at 4000 K satisfies $\mu_{\rm O}=\mu_{{\rm O}_2}/2$ within 1% of $kT$. Diagonalization of an anharmonic, non-rigid molecule must agree with the formula within 0.002 eV; the output shows a difference of $-0.00065$ eV. The remaining lines give the dependence on temperature and pressure and estimates of neglected effects, some of which use rough input values.

## Check in Python

```python
"""Oxygen chemical potential per atom in an ideal O2 gas.

Result under test (atomic units):
  D = mu_O - E0/2 = -(kT/2) ln[(M kT/2pi)^(3/2) (kT/p) (kT/2B) 3/(1-exp(-w/kT))]
is about -1.1 eV at 1000 K and 1 bar.
  E0 : rotationless vibrational ground level of triplet O2 (zero point included)
  M  : molecular mass;  B = 1/(2 mu r^2), mu = M/4, r = bond length
  w  : harmonic vibrational quantum;  T, p : temperature and pressure
Bond length and w come from unrestricted PBE/def2-TZVP energies.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import gammaln
from pyscf import gto, dft

HARTREE_J = sc.value("Hartree energy")
EV = sc.value("Hartree energy in eV")
BOHR_M = sc.value("Bohr radius")
ANG = 1e-10 / BOHR_M                      # one angstrom in bohr
KB = sc.k / HARTREE_J                     # hartree per kelvin
PASCAL = BOHR_M**3 / HARTREE_J
BAR = 1e5 * PASCAL
TORR = sc.torr * PASCAL
ATOM_MASS_U = 15.9949                     # isotope 16, input
ATOM_MASS = ATOM_MASS_U * sc.atomic_mass / sc.m_e
MASS = 2 * ATOM_MASS
REDUCED = ATOM_MASS / 2
T0 = 1000.0
KT = KB * T0


# ---------- molecular constants from electronic structure ----------
def molecule(r_ang, spin):
    return gto.M(atom=[["O", (0, 0, 0)], ["O", (0, 0, r_ang)]],
                 basis="def2-tzvp", spin=spin, verbose=0)


radii = np.linspace(1.10, 1.34, 7)
energies = []
density = None
for r_ang in radii:
    mf = dft.UKS(molecule(r_ang, 2))
    mf.xc = "pbe"
    mf.conv_tol = 1e-9
    energies.append(mf.kernel(dm0=density))
    assert mf.converged
    density = mf.make_rdm1()
energies = np.array(energies)
center = 1.22
curve = np.poly1d(np.polyfit((radii - center) * ANG, energies - energies.min(), 5))
roots = curve.deriv().roots
roots = roots[np.abs(roots.imag) < 1e-9].real
x_min = roots[np.argmin(np.abs(roots))]
R_EQ = center * ANG + x_min
force2 = curve.deriv(2)(x_min)
force3 = curve.deriv(3)(x_min)
OMEGA = np.sqrt(force2 / REDUCED)
assert radii[0] < R_EQ / ANG < radii[-1]

singlet = dft.RKS(molecule(center, 0))
singlet.xc = "pbe"
singlet = singlet.newton()
singlet.conv_tol = 1e-7
e_singlet = singlet.kernel()
assert singlet.converged
gap_singlet = e_singlet - energies[np.argmin(np.abs(radii - center))]
assert gap_singlet > 0                    # the triplet lies lower


# ---------- derived formula ----------
def log_terms(T, p, r=R_EQ, w=OMEGA):
    kt = KB * T
    return np.array([np.log((MASS * kt / (2 * np.pi))**1.5 * kt / p),
                     np.log(kt * REDUCED * r**2),
                     -np.log(1 - np.exp(-w / kt)),
                     np.log(3.0)])


def shift(T, p, **kw):
    return -0.5 * KB * T * log_terms(T, p, **kw).sum()


# ---------- spin multiplicity by diagonalization ----------
sx = np.array([[0, 1], [1, 0]]) / 2
sy = np.array([[0, -1j], [1j, 0]]) / 2
sz = np.diag([0.5, -0.5])
exchange = -sum(np.kron(s, s) for s in (sx, sy, sz))
spin_levels = np.linalg.eigvalsh(exchange)
n_spin = int(np.sum(spin_levels < spin_levels[0] + 1e-9))
assert n_spin == 3

# ---------- chemical potential from explicit level sums ----------
B_ROT = 1 / (2 * REDUCED * R_EQ**2)
odd = np.arange(1, 400, 2)
sum_rot = np.sum((2 * odd + 1) * np.exp(-B_ROT * odd * (odd + 1) / KT))
sum_vib = np.sum(np.exp(-np.arange(300) * OMEGA / KT))


def log_q_explicit(volume):
    length = volume**(1 / 3)
    n_max = int(np.sqrt(2 * MASS * 40 * KT) * length / np.pi)
    n = np.arange(1, n_max + 1, dtype=float)
    box = np.sum(np.exp(-(np.pi * n / length)**2 / (2 * MASS * KT)))
    return 3 * np.log(box) + np.log(sum_rot * sum_vib * n_spin)


def free_energy(number, log_q):
    return -KT * (number * log_q - gammaln(number + 1))


n_mol = 1.0e6
explicit = []
for p in (BAR, TORR):
    vol = n_mol * KT / p
    lq = log_q_explicit(vol)
    mu_atom = 0.5 * (free_energy(n_mol + 1, lq) - free_energy(n_mol, lq))
    explicit.append(mu_atom)
    # finite box and discrete rotor leave errors of a few 1e-5 eV
    assert abs(mu_atom - shift(T0, p)) * EV < 1e-4
    h = 1e-3
    f_plus = free_energy(n_mol, log_q_explicit(vol * (1 + h)))
    f_minus = free_energy(n_mol, log_q_explicit(vol * (1 - h)))
    assert abs(-(f_plus - f_minus) / (2 * h * vol) / p - 1) < 1e-3

# ---------- mu_O = mu_O2 / 2 from the most probable reacting mixture ----------
D_ROUGH = 5.0 / EV                        # rough dissociation energy
t_hot = 4000.0
kt_hot = KB * t_hot
n_atoms = 200000
vol = n_atoms * kt_hot / BAR
lq_mol = np.log(vol * BAR / kt_hot) + log_terms(t_hot, BAR).sum()
lq_atom = np.log(9 * vol * (ATOM_MASS * kt_hot / (2 * np.pi))**1.5) - D_ROUGH / (2 * kt_hot)
pairs = np.arange(0, n_atoms // 2 + 1)
free = n_atoms - 2 * pairs
log_weight = pairs * lq_mol - gammaln(pairs + 1) + free * lq_atom - gammaln(free + 1)
best = int(np.argmax(log_weight))
assert 100 < best < n_atoms // 2 - 100
mu_free_atom = -kt_hot * (lq_atom - np.log(free[best]))
mu_half_mol = -0.5 * kt_hot * (lq_mol - np.log(pairs[best]))
assert abs(mu_free_atom - mu_half_mol) < 0.01 * kt_hot   # integer composition

# ---------- anharmonic, non-rigid molecule by diagonalization ----------
morse_a = -force3 / (3 * force2)
morse_d = force2 / (2 * morse_a**2)
dr = 0.03
grid = np.arange(1.4, 4.5, dr)
i = np.arange(len(grid))
diff = i[:, None] - i[None, :]
safe = np.where(diff == 0, 1, diff)
kinetic = np.where(diff == 0, np.pi**2 / 3, 2.0 * (-1.0)**np.abs(diff) / safe**2)
kinetic = kinetic / (2 * REDUCED * dr**2)
potential = morse_d * (1 - np.exp(-morse_a * (grid - R_EQ)))**2


def levels(n_rot):
    centrifugal = n_rot * (n_rot + 1) / (2 * REDUCED * grid**2)
    return np.linalg.eigvalsh(kinetic + np.diag(potential + centrifugal))


rotationless = levels(0)
q_rovib = sum((2 * n + 1) * np.sum(np.exp(-(levels(n) - rotationless[0]) / KT))
              for n in range(1, 122, 2))
terms = log_terms(T0, BAR)
shift_anharmonic = -0.5 * KT * (terms[0] + np.log(q_rovib) + terms[3])
D_MAIN = shift(T0, BAR)
# the model neglects anharmonicity and stretching, an effect below 2 meV
assert abs(shift_anharmonic - D_MAIN) * EV < 2e-3
assert abs(D_MAIN * EV + 1.1) < 0.05

# ---------- sizes of the other neglected effects ----------
sigma, eps = 3.5 * ANG, 120 * KB          # rough Lennard-Jones parameters


def mayer(r):
    u = 4 * eps * ((sigma / r)**12 - (sigma / r)**6)
    return (np.exp(-u / KT) - 1) * r**2


core = 0.3 * sigma
integral = -core**3 / 3 + quad(mayer, core, 2 * sigma, limit=200)[0]
integral += quad(mayer, 2 * sigma, 30 * sigma, limit=200)[0]
virial = -2 * np.pi * integral
imperfection = 0.5 * virial * BAR
excited = -0.5 * KT * np.log1p((2 / 3) * np.exp(-(1.0 / EV) / KT))
fine = 0.5e-3 / EV                        # rough spin splitting
fine_effect = -0.5 * KT * np.log((1 + 2 * np.exp(-fine / KT)) / 3)
P_LOW = 1e-6 * TORR


def atom_ratio(p):
    density_factor = 9 * KT * (ATOM_MASS * KT / (2 * np.pi))**1.5
    return density_factor * np.exp((shift(T0, p) - D_ROUGH / 2) / KT) / p


assert atom_ratio(BAR) < 1e-3 and atom_ratio(P_LOW) < 1e-3
slope10 = (shift(T0 + 10, BAR) - shift(T0 - 10, BAR)) / 2
zero_point_atom = OMEGA / 4


# ---------- output ----------
def show(label, value, unit, fmt=".4f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Temperature", T0, "K", ".0f")
show("Pressure", BAR / BAR, "bar", ".0f")
show("The same pressure", BAR / TORR, "Torr", ".2f")
show("Mass of one O atom", ATOM_MASS_U, "u")
show("kT", KT * EV, "eV", ".5f")
show("PBE bond length", R_EQ / ANG, "angstrom")
show("PBE vibrational quantum w", OMEGA * EV, "eV")
show("Rotational constant B", B_ROT * EV, "eV", ".3e")
show("PBE closed-shell singlet above triplet", gap_singlet * EV, "eV", ".2f")
show("Number of spin states", n_spin, "", "d")
show("Thermal wavelength", np.sqrt(2 * np.pi / (MASS * KT)) / ANG, "angstrom")
show("Volume per molecule kT/p", KT / BAR / ANG**3, "angstrom^3", ".4e")
for name, value in zip(("translation", "rotation", "vibration", "spin"), terms):
    show("ln q, " + name, value, "")
    show("Part of D, " + name, -0.5 * KT * value * EV, "eV")
show("Sum of logarithms", terms.sum(), "", ".3f")
show("D at 1000 K, 1 bar (formula)", D_MAIN * EV, "eV")
show("D from explicit level sums", explicit[0] * EV, "eV", ".5f")
show("D formula, more digits", D_MAIN * EV, "eV", ".5f")
show("D without the spin factor", (D_MAIN + 0.5 * KT * np.log(3)) * EV, "eV")
show("Zero-point energy per atom", zero_point_atom * EV, "eV")
show("mu_O from half the well bottom", (D_MAIN + zero_point_atom) * EV, "eV")
for t in (800.0, 1300.0):
    show(f"D at {t:.0f} K, 1 bar", shift(t, BAR) * EV, "eV", ".3f")
for pt in (1.0, 1e-3, 1e-6):
    show(f"D at 1000 K, {pt:.0e} Torr", shift(T0, pt * TORR) * EV, "eV", ".3f")
show("D change per pressure decade", 0.5 * KT * np.log(10) * EV, "eV")
show("D change, bond 1% longer", (shift(T0, BAR, r=1.01 * R_EQ) - D_MAIN) * EV, "eV", ".1e")
show("D change, w 5% larger", (shift(T0, BAR, w=1.05 * OMEGA) - D_MAIN) * EV, "eV", ".1e")
show("D change, 10 K hotter", slope10 * EV, "eV")
show("Neglected: anharmonic and stretching", (shift_anharmonic - D_MAIN) * EV, "eV", ".1e")
show("Rough Lennard-Jones diameter", sigma / ANG, "angstrom", ".1f")
show("Rough Lennard-Jones depth over k", eps / KB, "K", ".0f")
show("Neglected: gas imperfection, 1 bar", imperfection * EV, "eV", ".1e")
show("Neglected: singlet at rough 1 eV", excited * EV, "eV", ".1e")
show("Neglected: rough 0.5 meV spin splitting", fine_effect * EV, "eV", ".1e")
show("Lowest allowed rotor level, per atom", B_ROT * EV, "eV", ".1e")
show("Rough dissociation energy used", D_ROUGH * EV, "eV", ".0f")
show("Atom/molecule pressure ratio, 1 bar", atom_ratio(BAR), "", ".0e")
show("Atom/molecule pressure ratio, 1e-6 Torr", atom_ratio(P_LOW), "", ".0e")
print("all good")
```

Running it gives:

```
Temperature: 1000 K
Pressure: 1 bar
The same pressure: 750.06 Torr
Mass of one O atom: 15.9949 u
kT: 0.08617 eV
PBE bond length: 1.2188 angstrom
PBE vibrational quantum w: 0.1929 eV
Rotational constant B: 1.759e-04 eV
PBE closed-shell singlet above triplet: 1.65 eV
Number of spin states: 3
Thermal wavelength: 0.0976 angstrom
Volume per molecule kT/p: 1.3806e+05 angstrom^3
ln q, translation: 18.8158
Part of D, translation: -0.8107 eV
ln q, rotation: 5.5008
Part of D, rotation: -0.2370 eV
ln q, vibration: 0.1128
Part of D, vibration: -0.0049 eV
ln q, spin: 1.0986
Part of D, spin: -0.0473 eV
Sum of logarithms: 25.528
D at 1000 K, 1 bar (formula): -1.0999 eV
D from explicit level sums: -1.09995 eV
D formula, more digits: -1.09992 eV
D without the spin factor: -1.0526 eV
Zero-point energy per atom: 0.0482 eV
mu_O from half the well bottom: -1.0517 eV
D at 800 K, 1 bar: -0.851 eV
D at 1300 K, 1 bar: -1.486 eV
D at 1000 K, 1e+00 Torr: -1.385 eV
D at 1000 K, 1e-03 Torr: -1.683 eV
D at 1000 K, 1e-06 Torr: -1.980 eV
D change per pressure decade: 0.0992 eV
D change, bond 1% longer: -8.6e-04 eV
D change, w 5% larger: 5.4e-04 eV
D change, 10 K hotter: -0.0126 eV
Neglected: anharmonic and stretching: -6.5e-04 eV
Rough Lennard-Jones diameter: 3.5 angstrom
Rough Lennard-Jones depth over k: 120 K
Neglected: gas imperfection, 1 bar: 1.2e-05 eV
Neglected: singlet at rough 1 eV: -2.6e-07 eV
Neglected: rough 0.5 meV spin splitting: 1.7e-04 eV
Lowest allowed rotor level, per atom: 1.8e-04 eV
Rough dissociation energy used: 5 eV
Atom/molecule pressure ratio, 1 bar: 3e-10
Atom/molecule pressure ratio, 1e-6 Torr: 9e-06
all good
```
